When a Narrower Thermophotovoltaic Emitter Lowers System Efficiency

**Definitions and conventions**

A hot emitter at temperature T_e faces a photovoltaic cell at temperature T_c. The surfaces are parallel, equal in area and far apart compared with the thermal wavelengths. All powers, heats and currents are per unit area.

A black surface emits into a hemisphere, per unit time and photon energy,

n(E) = [2πE²/(h³c²)] / [exp(E/kT_e) − 1]

photons. The prefactor is the photon density of states 8πE²/(h³c³) times c/4, where 1/4 is the integral of cos θ over the outgoing hemisphere, which is π, divided by the full solid angle 4π.

The cell has gap E_g. The emitter radiates strongly in a window of width W, from E_g to

E_t = E_g + W,

and weakly elsewhere. The exchange factor, the fraction of black-body radiation that passes from emitter to cell, is a_in inside the window and a_out < a_in outside it. Every absorbed photon above the gap gives one carrier pair, so the photocurrent and the radiated heat are

J_L = q [a_in ∫(E_g to E_t) n dE + a_out ∫(E_t to ∞) n dE]

Q = a_in ∫(E_g to E_t) E n dE + a_out [∫(0 to E_g) E n dE + ∫(E_t to ∞) E n dE].

Radiation sent back by the cell is neglected here and sized later. The emitter also loses heat L through supports, edges and residual gas. L is taken to be independent of W. Light from the selective surface that escapes past the cell does depend on W and is not part of L. With P the maximum electrical power of the cell, the system efficiency is

η = P/(Q + L).

A second ratio describes the window alone: η_w is P/Q calculated with a_out = 0 and L = 0. Until stated otherwise, T_e and T_c are held fixed when W changes.

The cell current at voltage V is

J(V) = J_L − J_0 [exp(qV/kT_c) − 1].

A black cell in equilibrium emits as many photons above the gap as it absorbs, so its radiative dark current is q times the black-body flux at T_c above E_g. Dividing by the external radiative efficiency, the fraction of recombination that leaves as light, gives J_0. The model treats J_0 as a property of the cell, independent of W. Cell light reflected back by the emitter would make it depend slightly on W; this is neglected.

**The counter-example**

Take E_g = 0.74 eV, T_e = 1500 K, T_c = 300 K, a_in = 0.90, a_out = 0.02, L = 0.5 W/cm² and a radiative efficiency of 5 %. Then J_0 = 1.78×10⁻⁹ A/cm².

The maximum-power voltage V_m follows from d(VJ)/dV = 0. With v = qV/kT_c,

J_L − J_0(e^v − 1) − J_0 v e^v = 0,

(1 + v) e^v = 1 + J_L/J_0.

The left side of the last line grows with v, so there is one solution. The condition also says that the current at this point is J_m = v J_0 e^v. Inserting e^v gives

J_m = (J_L + J_0) v/(1 + v).

Recombination therefore takes close to a fraction 1/(1 + v) of the photocurrent when J_L ≫ J_0.

For W = 0.425 eV the photocurrent is 4.279 A/cm² and V_m = 0.4815 V. Since kT_c/q = 0.02585 V, v = 18.6, and J_m = 4.279 × 18.6/19.6 = 4.06 A/cm². The power and efficiency are

P = 0.4815 × 4.061 = 1.955 W/cm²

η = 1.955/(4.231 + 0.500) = 41.3 %.

Now narrow the window to 0.10 eV. The power is 0.902 W/cm², the radiated heat 2.107 W/cm², and

η = 0.902/(2.107 + 0.500) = 34.6 %.

The window itself has improved: η_w has risen from 52.2 % to 55.8 %, because fewer photons carry energy far above the gap. The system has become worse. Its power fell to 46 % of the former value, while its total heat fell only to 55 %. The leak stayed at 0.5 W/cm², so its share of the heat rose from 10.6 % to 19.2 %. The emission outside the window acts in the same way: it is 0.49 W/cm² before the narrowing and 0.54 W/cm² after it. Either loss alone is enough to make this step harmful. Without the outside emission η falls from 46.0 % to 42.3 %, and without the leak from 46.2 % to 42.8 %.

Compared with 0.425 eV, the three narrower windows listed here show the same conflict, while the widest is worse in both ratios:

W = 0.02 eV: η_w = 53.8 %, η = 16.5 %
W = 0.05 eV: η_w = 55.5 %, η = 26.8 %
W = 0.20 eV: η_w = 54.65 %, η = 39.7 %
W = 0.80 eV: η_w = 50.6 %, η = 41.0 %

This refutes the claim that a narrower emitter is always more efficient. It does not show that wider is always better: from 0.425 to 0.80 eV the efficiency falls slightly. Nor must the leak be the largest heat flow for narrowing to do harm. At 0.10 eV it is about a fifth of the total.

**The general statement**

For the model defined above, at fixed temperatures and fixed L, a small narrowing of the window lowers η to first order if and only if

η < qV_m/E_t.

At an optimum with 0 < W < ∞,

E_g + W = qV_m/η.

The ratio qV_m/E_t is the efficiency with which the last slice of the window is converted. A slice should be kept as long as it is converted better than the system average, and the fixed losses lower that average.

**Proof**

Move the upper edge from E_t to E_t + dW. In this slice the exchange factor rises from a_out to a_in. Differentiating the integrals with respect to their limits gives

dJ_L/dW = q (a_in − a_out) n(E_t)

dQ/dW = (a_in − a_out) E_t n(E_t) = (E_t/q) dJ_L/dW.

The power P = V_m J(V_m) depends on J_L directly and through V_m:

dP/dJ_L = V_m + [d(VJ)/dV at V_m] × dV_m/dJ_L.

The bracket is zero by the definition of V_m. The shift of the voltage thus contributes nothing to first order, and dP/dJ_L = V_m. Dividing the added power by the added heat,

dP/dQ = V_m dJ_L / [(E_t/q) dJ_L] = qV_m/E_t.

The quotient rule, with L constant, now gives

dη/dW = (dP/dW)/(Q + L) − P (dQ/dW)/(Q + L)²

= [(dQ/dW)/(Q + L)] × [qV_m/E_t − η].

Since a_in > a_out and n(E_t) > 0, the first factor is positive. The sign of dη/dW is the sign of qV_m/E_t − η. Narrowing means dW < 0, so it lowers η when this difference is positive. At an interior optimum the difference vanishes. This completes the proof.

The rule is local. It does not by itself exclude several maxima. In the example, a scan of 300 widths from 0.002 to 1.5 eV shows a single maximum. A direct search places it at 0.4251 eV, and solving the rule gives the same value.

The numbers can be read through the rule. At W = 0.10 eV the last slice is converted with efficiency 0.4634/0.84 = 55 %, far above the system's 34.6 %, so cutting it away is harmful. At the optimum the two agree: 0.4815/1.1651 = 41.3 %. Between 0.425 and 0.80 eV the window adds 0.163 W/cm² of power for 0.434 W/cm² of heat. That is 38 %, below the average, and η falls. It falls little because 38 % is close to the average and because few photons are left at these energies: the radiated heat grows by only a tenth.

**How large must the leak be?**

Insert η = V_m J_m/(Q + L) into the criterion and multiply by the positive quantity E_t(Q + L)/V_m:

E_t J_m < q (Q + L).

Narrowing is therefore harmful when

L > L_c, with L_c = E_t J_m/q − Q.

If L_c is negative, narrowing is harmful even without a leak, because the other losses suffice.

At W = 0.40 eV in the example, L_c = 0.40 W/cm². Without the leak, narrowing from there would help. With L = 0.5 W/cm² it hurts, and here the leak decides the matter. At W = 0.20 eV, L_c = −0.27 W/cm², and the emission outside the window together with recombination already makes narrowing harmful. If the outside emission is removed, L_c at 0.20 eV becomes +0.22 W/cm². At 0.10 eV it is then only 0.02 W/cm², so a very small leak is enough.

A larger leak always favours a locally wider window in this model. At given W it leaves V_m unchanged and lowers η. At the old optimum the difference qV_m/E_t − η therefore becomes positive. For leaks of 0.1, 0.5 and 1.0 W/cm² the best widths are 0.32, 0.43 and 0.55 eV.

**Removing the losses one at a time**

With the leak alone (a_out = 0) the best width is 0.294 eV. With the outside emission alone (L = 0) it is 0.289 eV. The two losses have similar effects in this example. The part of the outside emission below the gap does not depend on W, and it enters the efficiency just as L does.

With both removed, the best width is still 0.082 eV and not zero. The reason is recombination with a fixed J_0: as the window narrows and the photocurrent falls, the voltage drops and a larger share of the carriers is lost. Split the critical leak as

L_c = [E_t J_L/q − Q] − E_t (J_L − J_m)/q.

For a_out = 0 the bracket is a_in ∫(E_g to E_t) (E_t − E) n dE. With n now standing for the average of n(E) over a narrow window, this is close to a_in n W²/2; at W = 0.082 eV that value is 7 % too small. The recombination term is close to E_t a_in n W/(1 + v). For L = 0 the optimum lies at L_c = 0:

W/2 = (E_g + W)/(1 + v)

W (1 + v) − 2W = 2E_g

W = 2E_g/(v − 1).

With v ≈ 17.9, the value for W = 0.10 eV, this gives 0.088 eV, close to the 0.082 eV found by the search. Reducing J_0 by a factor 10⁴ raises v by 8.8, a little less than ln 10⁴ = 9.2 because the factor 1 + v in the maximum-power condition grows as well. The estimate becomes 0.058 eV; the search gives 0.056 eV. This large reduction only tests the formula. At the same gap and temperature, a black cell with a radiative efficiency of 100 % would lower J_0 by a factor of 20, and the estimate would be about 0.07 eV if J_0 were still independent of W. For such a cell, however, the light reflected back by the emitter is no longer negligible, and it favours a still narrower window; the ideal system below includes it. A better cell permits a narrower window, but the gain is slow because v grows only with the logarithm of J_L/J_0.

In the extreme limit J_L ≪ J_0 the exponential can be expanded, and the power is V(J_L − J_0 qV/kT_c). Its maximum lies at V = kT_c J_L/(2qJ_0) and equals

P = kT_c J_L²/(4qJ_0).

For a_out = 0, Q is proportional to J_L as W → 0, so even P/Q then vanishes. A cell with a fixed dark current cannot use an arbitrarily weak beam efficiently.

**The limit in which narrow is best**

There is an ideal system for which the narrow limit is the best one. Let emitter and cell exchange photons only inside the window, with exchange factor one, no other recombination and L = 0. The returned light must now be kept. A cell at voltage V emits

n_c(E) = [2πE²/(h³c²)] / [exp((E − qV)/kT_c) − 1].

Write D(E) = n(E) − n_c(E) for the net flux, and η_C = 1 − T_c/T_e for the Carnot efficiency. D is positive when the exponent of the cell is the larger one:

(E − qV)/kT_c > E/kT_e, that is, qV < η_C E.

Thus D(E) and η_C E − qV have the same sign at every energy, and their product is never negative. Integrating it over the window,

η_C ∫E D dE − qV ∫D dE ≥ 0.

The first integral is the net heat and the second term is the power, so the efficiency cannot exceed η_C. For a lower bound choose qV = η_C E_g. Then D ≥ 0 throughout the window, and the mean energy of the net photons is at most E_t. Hence

η_C E_g/(E_g + W) ≤ η ≤ η_C

for the best voltage. As W → 0, the efficiency tends to η_C, here 80 %.

The power, however, is at most η_C ∫(E_g to E_t) E n dE, which vanishes with W. At the voltage of highest efficiency, the calculated values are 74.6 % and 0.71 W/cm² for W = 0.1 eV, but 79.9 % and 1.5×10⁻⁴ W/cm² for W = 0.001 eV.

Now add only the leak. Since η ≤ P/L, the efficiency must go to zero with the power. With L = 0.5 W/cm² it is 2.7 % at W = 0.001 eV, and the best width is 0.26 eV, with 58.5 %. In this system the leak is the only loss added, so it alone is sufficient to reverse the advantage of the narrow limit.

**If the heat supply is fixed instead**

A burner or another source may deliver a fixed heat flow, so that the emitter finds its own temperature. A narrower emitter then becomes hotter, and the criterion above, derived at fixed T_e, no longer decides the question.

Take the supply that the optimum at 1500 K requires, 4.73 W/cm², let the leak grow in proportion to T_e − T_c, and keep the exchange factors unchanged. The results are

W = 0.425 eV: T_e = 1500 K, η = 41.3 %
W = 0.184 eV: T_e = 1591 K, η = 42.5 %
W = 0.050 eV: T_e = 1866 K, η = 38.15 %

The middle line is the best width found. Narrowing from 0.425 to 0.184 eV is now beneficial; narrowing on to 0.05 eV is not. The penalty at 0.05 eV is also much smaller than at a fixed 1500 K, where the efficiency was 26.8 %. These values depend on how the leak grows with temperature. For a radiative leak proportional to T_e⁴ − T_c⁴, the best width is 0.25 eV with 41.8 %, and 0.05 eV gives 33.5 %. A statement about bandwidth must therefore say what is held constant. Whether the emitter survives the higher temperature is a separate question.

**Relation to real devices**

The gap is that of an InGaAs cell lattice-matched to InP, and the other values are rough choices for such a cell facing a hot selective emitter. The optimum window runs from 1064 to 1675 nm. Above the window, the outside factor of 0.02 has to come mainly from the emitter and is optimistic for a hot surface; below the gap, a mirror behind the cell can help by returning the light. The value matters: with 0.05 everywhere outside the window, the optimum would be 36.0 % at 0.60 eV. The leak depends strongly on the size and construction of the system. The 41 % leaves out losses in the heat source, such as hot exhaust, and power used for cooling. It is not a forecast for a complete generator.

Real devices also break several assumptions of the model. Each change below is made separately, with the width optimized again; the reference is 41.3 % at 0.425 eV.

- A series resistance of 0.010 Ω cm² gives 38.0 % at 0.336 eV.
- Replacing each sharp edge by a logistic step 1/[1 + exp(−(E − E_edge)/0.02 eV)], which rises from 10 % to 90 % over about 0.09 eV, gives 37.9 % at 0.537 eV. The result depends on the shape: a Gaussian-smoothed edge with a standard deviation of 0.02 eV gives 39.3 % at 0.49 eV.
- If 5 % of the light misses the cell, the result is 39.1 % at 0.425 eV.
- A cell at 311.4 K, close to the temperature that a thermal resistance of 5 K cm²/W produces with the 0.425 eV window, gives 40.4 % at 0.429 eV. The gap and this temperature are held fixed. If the temperature followed the heat load, widening the window would warm the cell further, which favours a narrower window.

The resistance favours a narrower window because the added current also raises the voltage drop. If V is the junction voltage and R the resistance, the power is J(V − JR). At fixed V, an added photocurrent dJ_L changes it by (V − 2JR)dJ_L, so V − 2JR replaces V_m in the rule. The system average is lowered less, since its power per unit current is V − JR. The rounded lower edge emits some light below the gap. For windows much wider than the rounding this heat does not depend on W, so it acts like an additional leak, here 0.28 W/cm². This alone moves the optimum to 0.495 eV. Most of the remaining shift arises because the rounded edge also removes light just above the gap, which is the light converted best.

Two neglected effects are small. Radiation returned by the cell is at most about 0.2 % of the radiated heat at the optimum. The energy qV_m lies 10 kT_c below the gap, which supports the simple exponential form of the dark current.

For design, the rule applies when the emitter and cell temperatures are set, the fixed losses are known, the window edges are sharp, the dark current does not depend on the window (a cell well below 100 % radiative efficiency) and any series resistance is included as above. If only a fraction of the light reaches the cell, the voltage in the rule is multiplied by that fraction. The advice is then to widen the window until its last slice is converted no better than the whole system. Most of the calculated values are collected in the numerical output.

Numbers as computed

```
gap 0.74 eV; emitter 1500 K; cell 300 K
exchange factor inside 0.9, outside 0.02; leak 0.5 W/cm2
radiative efficiency 0.05; dark current J0 1.780e-09 A/cm2
width eV | power W/cm2 | radiated heat W/cm2 | leak share % | in-window eff % | system eff %
0.020 | 0.236 | 0.930 | 35.0 | 53.84 | 16.50
0.050 | 0.513 | 1.416 | 26.1 | 55.54 | 26.80
0.100 | 0.902 | 2.107 | 19.2 | 55.78 | 34.59
0.200 | 1.438 | 3.120 | 13.8 | 54.65 | 39.74
0.425 | 1.955 | 4.231 | 10.6 | 52.16 | 41.32
0.800 | 2.118 | 4.665 | 9.7 | 50.61 | 41.00
optimum width: search 0.4251 eV, rule 0.4251 eV
optimum photocurrent 4.279, current 4.061 A/cm2
optimum voltage 0.4815 V; upper edge 1.1651 eV
optimum window 1064 to 1675 nm
width 0.10 eV: voltage 0.4634 V, marginal eff 55.17 %
critical leak, outside factor 0.0, width 0.1 eV: 0.020 W/cm2
critical leak, outside factor 0.0, width 0.2 eV: 0.218 W/cm2
critical leak, outside factor 0.0, width 0.4 eV: 0.884 W/cm2
critical leak, outside factor 0.02, width 0.1 eV: -0.473 W/cm2
critical leak, outside factor 0.02, width 0.2 eV: -0.269 W/cm2
critical leak, outside factor 0.02, width 0.4 eV: 0.402 W/cm2
best width, no leak or outside emission: 0.0819 eV
same with J0 reduced 10000 times: 0.0557 eV
best width, leak only: 0.2939 eV
best width, outside emission only: 0.2891 eV
best width with leak 0.1 W/cm2: 0.3182 eV
best width with leak 0.5 W/cm2: 0.4251 eV
best width with leak 1.0 W/cm2: 0.5480 eV
Carnot efficiency 80.00 %
ideal cell, width 0.4 eV: eff 66.47 %, power 2.173e+00 W/cm2
ideal cell, width 0.1 eV: eff 74.62 %, power 7.066e-01 W/cm2
ideal cell, width 0.01 eV: eff 79.38 %, power 1.401e-02 W/cm2
ideal cell, width 0.001 eV: eff 79.94 %, power 1.496e-04 W/cm2
ideal cell with leak: best width 0.2624 eV, eff 58.52 %
ideal cell with leak, width 0.001 eV: eff 2.665 %
series resistance 0.01 ohm cm2: width 0.3357 eV, eff 37.97 %
thermal resistance 5.0 K cm2/W: cell 311.4 K, width 0.4288 eV, eff 40.39 %
edge rounding 0.02 eV: width 0.5366 eV, eff 37.90 %
light reaching cell 95 %: width 0.4253 eV, eff 39.15 %
returned radiation, upper estimate: 0.219 % of radiated heat
gap minus voltage energy: 10.00 kT
constant heat supply 4.731 W/cm2:
  width 0.0500 eV: emitter 1866 K, eff 38.15 %
  width 0.4251 eV: emitter 1500 K, eff 41.32 %
  width 0.1841 eV: emitter 1591 K, eff 42.47 %
```
